# Why Terahertz Cascade Lasers Lose Inversion on Warming: a program that tests the result

```python
"""Thermally activated LO-phonon emission in a terahertz cascade laser.

Result under test: electrons in the upper subband u, at temperature T_e, fall to
the lower subband l by LO-phonon emission at the mean rate
    W = (N_LO + 1) exp(-Delta/kT_e) F(T_e),   Delta = E_LO - h nu,
    F = integral_0^inf exp(-x) w(Delta + x kT_e) dx,
w(E) = spontaneous Froehlich rate at in-plane energy E, N_LO = phonon number.
The resulting loss of upper lifetime raises the threshold current until it
meets the maximum current. Model: hard-wall GaAs well, parabolic subbands,
bulk phonons. SI units inside; rough typical material and laser parameters.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

e, hbar, kB, eps0 = const.e, const.hbar, const.k, const.epsilon_0
meV, ps, nm = 1e-3 * e, 1e-12, 1e-9

# Material (GaAs, rough typical values)
mass = 0.067 * const.m_e
E_LO = 36.0 * meV
eps_inf, eps_static = 10.9, 12.9
gap = 1420.0 * meV
# Laser (round values in the regime of resonant-phonon designs)
photon = 15.0 * meV
tau_other = 5.0 * ps          # upper lifetime without LO emission
tau_lower = 0.5 * ps
n_threshold = 5e9 * 1e4       # inversion per module, m^-2
n_injector = 3e10 * 1e4       # reservoir electrons per module, m^-2
J_max = 1000.0 * 1e4          # A/m^2
heating = 50.0                # T_e - T_L, K
T_cold = 20.0                 # lattice temperature, K
tau_thermal = 0.2 * ps        # electron thermalisation time, for sizing only
line_fwhm = 5.0 * meV         # level broadening, for sizing only
barrier = 130.0 * meV         # wall height, for sizing only

Delta = E_LO - photon
well = np.pi * hbar * np.sqrt(3 / (2 * mass * photon))
kappa1, kappa3 = np.pi / well, 3 * np.pi / well
q0 = np.sqrt(2 * mass * Delta) / hbar
polar = 1 / eps_inf - 1 / eps_static
rate_scale = mass * e**2 * (E_LO / hbar) * polar / (4 * eps0 * hbar**2)


def bulk_part(q):
    return (1 / (q**2 + kappa1**2) + 1 / (q**2 + kappa3**2)) / well


def form_over_q(q):
    """A(q)/q for the two lowest states of the hard-wall well."""
    diff = 1 / (q**2 + kappa1**2) - 1 / (q**2 + kappa3**2)
    return bulk_part(q) - 2 * q / well**2 * diff**2 * (1 + np.exp(-q * well))


theta = (np.arange(200) + 0.5) * np.pi / 200


def phonon_rate(energy, released, form=form_over_q):
    """Rate per unit phonon factor; final in-plane energy = energy + released."""
    energy = np.atleast_1d(energy)
    final = energy + released
    # rounding guard so that an electron exactly at threshold counts as open
    allowed = final >= -1e-9 * meV
    k = np.sqrt(2 * mass * energy)[:, None] / hbar
    kf = np.sqrt(2 * mass * np.maximum(final, 0))[:, None] / hbar
    q2 = k**2 + kf**2 - 2 * k * kf * np.cos(theta)
    q = np.sqrt(np.maximum(q2, 0))
    return allowed * rate_scale * form(q).mean(axis=1)


nodes, weights = np.polynomial.laguerre.laggauss(40)


def thermal_rate(T_e, released):
    """Activated form of the Maxwellian average."""
    start = max(0.0, -released)
    w = phonon_rate(start + nodes * kB * T_e, released)
    return np.exp(-start / (kB * T_e)) * np.sum(weights * w)


def phonon_number(T):
    return 1 / np.expm1(E_LO / (kB * T))


def emission(T_e, T_L):
    return (phonon_number(T_L) + 1) * thermal_rate(T_e, -Delta)


def absorption_down(T_e, T_L):
    return phonon_number(T_L) * thermal_rate(T_e, photon + E_LO)


def depleted_emission(T_e, T_L):
    """Emission when the hot tail is refilled only in the time tau_thermal."""
    w = (phonon_number(T_L) + 1) * phonon_rate(Delta + nodes * kB * T_e, -Delta)
    b = np.exp(-Delta / (kB * T_e))
    tail = weights / (1 + w * tau_thermal)
    return b * np.sum(tail * w) / (1 - b + b * np.sum(tail))


def backfill(T_e):
    return n_injector * np.exp(-E_LO / (kB * T_e))


def lifetime(T_L, rate=emission):
    return 1 / (1 / tau_other + rate(T_L + heating, T_L))


def failure_temperature(rate=emission, fill=lambda T: 0.0):
    def margin(T_L):
        inversion = J_max / e * (lifetime(T_L, rate) - tau_lower)
        return (inversion - n_threshold - fill(T_L + heating)) / n_threshold
    return brentq(margin, T_cold, 300.0)


# Test: closed form factor against the double sum over the wavefunctions
nz = 1500
z = (np.arange(nz) + 0.5) * well / nz
psi_l = np.sqrt(2 / well) * np.sin(np.pi * z / well)
psi_u = np.sqrt(2 / well) * np.sin(2 * np.pi * z / well)
rho = psi_l * psi_u * well / nz
distance = np.abs(z[:, None] - z[None, :])
for q in (0.3 * q0, q0, 2 * q0):
    direct = rho @ np.exp(-q * distance) @ rho / q
    assert abs(direct / form_over_q(q) - 1) < 2e-3


# Test: golden rule summed over Cartesian final states and phonon q_z
def golden_rule_sum(E_i):
    sigma = 0.5 * meV
    qz = np.arange(300) * 0.2 / well
    overlap2 = np.abs(np.exp(1j * np.outer(qz, z)) @ rho)**2
    wz = np.full(300, 2 * 0.2 / well / (2 * np.pi))
    wz[0] /= 2
    k = np.sqrt(2 * mass * E_i) / hbar
    edge = 1.4 * np.sqrt(2 * mass * 10 * meV) / hbar
    grid = np.linspace(-edge, edge, 161)
    step = grid[1] - grid[0]
    total = 0.0
    for kx in grid:
        E_f = hbar**2 * (kx**2 + grid**2) / (2 * mass)
        mismatch = E_f - (E_i - Delta)
        delta = np.exp(-mismatch**2 / (2 * sigma**2))
        delta /= sigma * np.sqrt(2 * np.pi)
        q2 = (kx - k)**2 + grid**2
        coupling = (wz * overlap2 / (q2[:, None] + qz**2)).sum(axis=1)
        total += np.sum(delta * coupling)
    strength = e**2 * E_LO * polar / (2 * eps0)
    return 2 * np.pi / hbar * strength * total * step**2 / (4 * np.pi**2)


above_sum = golden_rule_sum(Delta + 10 * meV)
above_formula = phonon_rate(Delta + 10 * meV, -Delta)[0]
assert abs(above_sum / above_formula - 1) < 0.01
assert golden_rule_sum(Delta - 5 * meV) < 1e-6 * above_sum

# Test: closed angular mean, and slow fall of the rate above threshold
for kap in (kappa1, kappa3):
    for kf in (0.5 * q0, q0):
        k = np.sqrt(q0**2 + kf**2)
        numeric = np.mean(1 / (k**2 + kf**2 - 2*k*kf*np.cos(theta) + kap**2))
        closed = 1 / np.sqrt((q0**2 + kap**2)**2 + 4 * kap**2 * kf**2)
        assert abs(numeric / closed - 1) < 1e-6
sample = Delta + np.array([0.0, 10.0, 21.0, 40.0]) * meV
w_sample = phonon_rate(sample, -Delta)
assert np.all(np.diff(w_sample) < 0) and w_sample[2] > 0.5 * w_sample[0]
bulk_ratio = phonon_rate(sample[:3], -Delta, bulk_part) / w_sample[:3]
assert np.all(np.abs(bulk_ratio - 1) < 0.15)

# Test: activated formula against random Maxwellian electrons (about 1% noise)
rng = np.random.default_rng(7)
for T in (150.0, 250.0):
    k_xy = rng.normal(0, np.sqrt(mass * kB * T) / hbar, (2, 40000))
    E_random = hbar**2 * np.sum(k_xy**2, axis=0) / (2 * mass)
    sampled = phonon_rate(E_random, -Delta).mean()
    assert abs(sampled / thermal_rate(T, -Delta) - 1) < 0.04

# Test: low-temperature Arrhenius slope from direct energy integration
for hv in (10 * meV, 15 * meV, 20 * meV):
    gap_hv = E_LO - hv
    E_grid = np.linspace(0, gap_hv + 40 * meV, 20001)
    w_grid = phonon_rate(E_grid, -gap_hv)
    betas = np.array([1 / (1.0 * meV), 1 / (1.1 * meV)])
    logs = [np.log(np.sum(w_grid * np.exp(-b * E_grid)) /
                   np.sum(np.exp(-b * E_grid))) for b in betas]
    slope = -(logs[1] - logs[0]) / (betas[1] - betas[0])
    assert abs(slope - gap_hv) < 0.1 * meV

# Test: detailed balance of u->l emission and l->u absorption at equal T
for T in (100.0, 200.0):
    down = np.exp(-photon / (kB * T)) * emission(T, T)
    up = phonon_number(T) * thermal_rate(T, Delta)
    assert abs(down / up - 1) < 1e-6

# Failure temperature and the separate roles of electrons and lattice
T_fail = failure_temperature()
Te_fail, Te_cold = T_fail + heating, T_cold + heating
kT_fail = kB * Te_fail
W_fail = emission(Te_fail, T_fail)
tau_fail = lifetime(T_fail)


def total_down(T_e, T_L):
    return emission(T_e, T_L) + absorption_down(T_e, T_L)


both_cold = total_down(Te_cold, T_cold)
hot_electrons = total_down(Te_fail, T_cold)
hot_lattice = total_down(Te_cold, T_fail)
assert hot_electrons > 4 * both_cold
assert hot_lattice < 0.4 * hot_electrons

# Test: inversion from time integration of the rate equations at J_max
pump = J_max / e * ps / n_threshold


def populations(t, n):
    return [pump - n[0] * ps / tau_fail,
            n[0] * ps / tau_fail - n[1] * ps / tau_lower]


run = solve_ivp(populations, (0, 60), [0, 0], rtol=1e-9, atol=1e-11)
inversion_ratio = run.y[0, -1] - run.y[1, -1]
assert abs(inversion_ratio - 1) < 1e-4

# Backfilling without activated emission does not reach the maximum current
J_fill_only = e * (n_threshold + backfill(Te_fail)) / (tau_other - tau_lower)
assert J_fill_only < J_max

# Apparent activation energy at failure
b_lo, b_hi = 0.99 / kT_fail, 1.01 / kT_fail
E_apparent = -(np.log(thermal_rate(1 / (kB * b_hi), -Delta)) -
               np.log(thermal_rate(1 / (kB * b_lo), -Delta))) / (b_hi - b_lo)
assert 0.7 * Delta < E_apparent < Delta


# Sizing: finite walls, with the well width reset to keep the photon energy
def finite_well(width):
    inside, pad = 300, 150
    dz = width / inside
    kinetic = hbar**2 / (2 * mass * dz**2) / meV
    V = np.full(inside + 2 * pad, barrier / meV)
    V[pad:pad + inside] = 0
    levels, states = eigh_tridiagonal(
        V + 2 * kinetic, np.full(V.size - 1, -kinetic),
        select='i', select_range=(0, 1))
    return levels * meV, states, dz


def spacing_error(width):
    levels = finite_well(width)[0]
    return (levels[1] - levels[0] - photon) / meV


finite_width = brentq(spacing_error, 20 * nm, 40 * nm)
levels, states, dz = finite_well(finite_width)
rho_f = states[:, 0] * states[:, 1]
zf = np.arange(rho_f.size) * dz
kernel = np.exp(-q0 * np.abs(zf[:, None] - zf[None, :]))
finite_ratio = (rho_f @ kernel @ rho_f / q0) / form_over_q(q0)
assert abs(finite_ratio - 1) < 0.3

# Sizing: Gaussian spread of the subband spacing
gh_x, gh_w = np.polynomial.hermite.hermgauss(9)
spread = np.sqrt(2) * gh_x * line_fwhm / (2 * np.sqrt(2 * np.log(2)))


def broadening_factor(T):
    mean = sum(w * thermal_rate(T, -(Delta + s)) for w, s in zip(gh_w, spread))
    return mean / np.sqrt(np.pi) / thermal_rate(T, -Delta)


n_upper = J_max * tau_fail / e
occupation = n_upper * np.pi * hbar**2 / (mass * kT_fail)
screening = e**2 * n_injector / (2 * eps_static * eps0 * kT_fail) / q0
mass_rise = 2 * (levels[1] + Delta) / gap
escape = np.exp(-(barrier - levels[1]) / kT_fail)
up_rate = phonon_number(T_fail) * thermal_rate(Te_fail, Delta)

print("INPUTS (rough typical or round values)")
print(f"effective mass {mass/const.m_e:.3f} m_e; LO energy {E_LO/meV:.1f} meV")
print(f"dielectric constants: high {eps_inf:.1f}, static {eps_static:.1f}")
print(f"photon energy {photon/meV:.1f} meV = {photon/const.h/1e12:.2f} THz")
print(f"other upper lifetime {tau_other/ps:.1f} ps; lower {tau_lower/ps:.1f} ps")
print(f"threshold inversion {n_threshold/1e4:.1e} cm^-2")
print(f"maximum current {J_max/1e4:.0f} A/cm2; T_e - T_L = {heating:.0f} K")
print("MICROSCOPIC RATE")
print(f"activation energy Delta {Delta/meV:.1f} meV")
print(f"hard-wall well width {well/nm:.2f} nm")
print(f"threshold wavevector q0 {q0*nm:.4f} nm^-1; q0*width {q0*well:.3f}")
print(f"form factor A(q0) {form_over_q(q0)*q0:.4f}")
print(f"rate at threshold {w_sample[0]*ps:.3f} ps^-1")
print(f"time at threshold {1/w_sample[0]/ps:.3f} ps")
print(f"rate 10 meV above {above_formula*ps:.4f} ps^-1")
print(f"same from golden-rule sum {above_sum*ps:.4f} ps^-1")
print(f"rate 21 meV above {w_sample[2]*ps:.3f} ps^-1")
print("T_L(K) T_e(K) exp(-Delta/kT_e) W(1/ps) tau_u(ps) J_th(A/cm2)")
for T in (20.0, 50.0, 80.0, 110.0, 140.0):
    Te, tau = T + heating, lifetime(T)
    J = e * n_threshold / (tau - tau_lower) / 1e4
    print(f"{T:5.0f} {Te:6.0f} {np.exp(-Delta/(kB*Te)):12.4f} "
          f"{emission(Te, T)*ps:12.4f} {tau/ps:8.3f} {J:9.0f}")
print("FAILURE")
print(f"lattice temperature {T_fail:.1f} K; electron temperature {Te_fail:.1f} K")
print(f"kT_e {kT_fail/meV:.2f} meV; factor {np.exp(-Delta/kT_fail):.4f}")
print(f"LO emission {W_fail*ps:.4f} ps^-1; upper lifetime {tau_fail/ps:.3f} ps")
print(f"apparent activation energy {E_apparent/meV:.2f} meV")
print("TOTAL LO RATE u->l, emission plus absorption")
print(f"cold electrons, cold lattice {both_cold*ps:.4f} ps^-1")
print(f"hot electrons, cold lattice {hot_electrons*ps:.4f} ps^-1")
print(f"cold electrons, hot lattice {hot_lattice*ps:.4f} ps^-1")
print("NEGLECTED EFFECTS, at failure unless stated")
print(f"backfilled density {backfill(Te_fail)/1e4:.2e} cm^-2 "
      f"(reservoir {n_injector/1e4:.0e})")
print(f"threshold with backfilling alone {J_fill_only/1e4:.0f} A/cm2")
print(f"failure T_L with backfilling {failure_temperature(fill=backfill):.1f} K")
print(f"failure T_L with only u->l absorption added {failure_temperature(total_down):.1f} K")
print(f"thermalisation time {tau_thermal/ps:.1f} ps: rate factor "
      f"{depleted_emission(Te_fail, T_fail)/W_fail:.3f}")
print(f"failure T_L with depleted tail "
      f"{failure_temperature(depleted_emission):.1f} K")
print(f"l->u absorption {up_rate*ps:.4f} ps^-1")
print(f"broadening {line_fwhm/meV:.0f} meV FWHM: rate factor "
      f"{broadening_factor(Te_cold):.3f} at {Te_cold:.0f} K, "
      f"{broadening_factor(Te_fail):.3f} at failure")
print(f"walls {barrier/meV:.0f} meV: width {finite_width/nm:.2f} nm, "
      f"threshold rate factor {finite_ratio:.3f}")
print(f"screening wavevector / q0 {screening:.3f}")
print(f"upper density {n_upper/1e4:.2e} cm^-2; band-edge filling {occupation:.4f}")
print(f"nonparabolic mass rise {100*mass_rise:.1f} %")
print(f"Boltzmann fraction above the walls {escape:.2e}")
print("ALL CHECKS PASSED")
```

Printed output:

```
INPUTS (rough typical or round values)
effective mass 0.067 m_e; LO energy 36.0 meV
dielectric constants: high 10.9, static 12.9
photon energy 15.0 meV = 3.63 THz
other upper lifetime 5.0 ps; lower 0.5 ps
threshold inversion 5.0e+09 cm^-2
maximum current 1000 A/cm2; T_e - T_L = 50 K
MICROSCOPIC RATE
activation energy Delta 21.0 meV
hard-wall well width 33.50 nm
threshold wavevector q0 0.1922 nm^-1; q0*width 6.438
form factor A(q0) 0.1633
rate at threshold 2.629 ps^-1
time at threshold 0.380 ps
rate 10 meV above 2.2329 ps^-1
same from golden-rule sum 2.2328 ps^-1
rate 21 meV above 1.959 ps^-1
T_L(K) T_e(K) exp(-Delta/kT_e) W(1/ps) tau_u(ps) J_th(A/cm2)
   20     70       0.0308       0.0736    3.654       254
   50    100       0.0874       0.2029    2.482       404
   80    130       0.1534       0.3480    1.825       605
  110    160       0.2180       0.4907    1.448       845
  140    190       0.2773       0.6278    1.208      1131
FAILURE
lattice temperature 126.9 K; electron temperature 176.9 K
kT_e 15.24 meV; factor 0.2522
LO emission 0.5686 ps^-1; upper lifetime 1.301 ps
apparent activation energy 18.92 meV
TOTAL LO RATE u->l, emission plus absorption
cold electrons, cold lattice 0.0736 ps^-1
hot electrons, cold lattice 0.5475 ps^-1
cold electrons, hot lattice 0.1306 ps^-1
NEGLECTED EFFECTS, at failure unless stated
backfilled density 2.83e+09 cm^-2 (reservoir 3e+10)
threshold with backfilling alone 279 A/cm2
failure T_L with backfilling 97.4 K
failure T_L with only u->l absorption added 118.1 K
thermalisation time 0.2 ps: rate factor 0.744
failure T_L with depleted tail 167.6 K
l->u absorption 0.0838 ps^-1
broadening 5 meV FWHM: rate factor 1.087 at 70 K, 1.018 at failure
walls 130 meV: width 29.17 nm, threshold rate factor 0.993
screening wavevector / q0 0.072
upper density 8.12e+09 cm^-2; band-edge filling 0.0190
nonparabolic mass rise 5.8 %
Boltzmann fraction above the walls 7.36e-04
ALL CHECKS PASSED
```
